# Overlap conservation, symplecticity and energy error of Gauss-Legendre Kohn-Sham propagation: test program

```python
"""Gauss-Legendre propagation of nonlinear Kohn-Sham orbitals.

Result under test: an s-stage Gauss method keeps the overlap matrix C^dagger C,
is symplectic when the potential is the derivative of an energy, and then has
an energy error of order h^(2s), bounded over long times. The bound concerns
all states reached; the error in an early part of a run need not be its maximum.

C: orbital coefficients (grid points x 2 orbitals), each doubly occupied.
N: electron number on each grid point.  h: time step.  s: number of stages.
kernel: matrix K in v_Hx = K N and E_Hx = N.K.N/2.
E = 2 Tr(C^dagger h_core C) + N.K.N/2.  Hartree atomic units throughout.
The model is one-dimensional, with soft-Coulomb forces and local exchange.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import physical_constants

# Model and self-consistent ground state
points, spacing = 31, 0.5
charge, softening, exchange_strength = 4.0, 1.0, 0.2
kick, weak_kick = 0.5, 0.02
x = spacing * (np.arange(points) - (points - 1) / 2)
h_core = (np.diag(np.full(points, 1 / spacing**2))
          - np.diag(np.full(points - 1, 0.5 / spacing**2), 1)
          - np.diag(np.full(points - 1, 0.5 / spacing**2), -1))
h_core -= np.diag(charge / np.sqrt(x**2 + softening**2))
kernel = 1 / np.sqrt((x[:, None] - x[None, :])**2 + softening**2)
kernel -= exchange_strength / (2 * spacing) * np.eye(points)


def populations(C):
    return 2 * np.sum(np.abs(C)**2, axis=-1)


def energy(C):
    N = populations(C)
    one_body = 2 * np.sum((C.conj() * (h_core @ C)).real, axis=(-2, -1))
    return one_body + 0.5 * np.sum(N * (N @ kernel), axis=-1)


def velocity(C, field=0.0):
    v = populations(C) @ kernel + field * x
    return -1j * (h_core @ C + v[..., None] * C)


N_ground = populations(np.linalg.eigh(h_core)[1][:, :2])
for _ in range(500):
    levels, vectors = np.linalg.eigh(h_core + np.diag(kernel @ N_ground))
    N_new = populations(vectors[:, :2])
    scf_residual = np.max(np.abs(N_new - N_ground))
    N_ground = N_ground + 0.2 * (N_new - N_ground)
assert scf_residual < 1e-10
v_ground = kernel @ N_ground
C_ground = vectors[:, :2].astype(complex)
C_start = np.exp(1j * kick * x)[:, None] * C_ground
C_weak = np.exp(1j * weak_kick * x)[:, None] * C_ground


# Integrators
def gauss_coefficients(s):
    nodes = (np.polynomial.legendre.leggauss(s)[0] + 1) / 2
    powers = np.arange(1, s + 1)
    inverse = np.linalg.inv(nodes[:, None]**(powers - 1))
    A = (nodes[:, None]**powers / powers) @ inverse
    return nodes, A, (1 / powers) @ inverse


def make_gauss(s, h, potential_kernel=kernel):
    """Solve the linear reference part directly and iterate on the rest."""
    _, A, b = gauss_coefficients(s)
    reference = h_core + np.diag(v_ground)
    inverse = np.linalg.inv(np.eye(s * points) + 1j * h * np.kron(A, reference))
    from_start = inverse @ np.kron(np.ones((s, 1)), np.eye(points))
    from_rest = -1j * h * inverse @ np.kron(A, np.eye(points))

    def step(C):
        base = from_start @ C
        Y = base.reshape(s, points, 2)
        for _ in range(80):
            dv = populations(Y) @ potential_kernel.T - v_ground
            rest = (dv[:, :, None] * Y).reshape(s * points, 2)
            Y_new = (base + from_rest @ rest).reshape(s, points, 2)
            change = np.max(np.abs(Y_new - Y))
            Y = Y_new
            if change < 1e-14:
                break
        else:
            raise RuntimeError("stage equations did not converge")
        dv = populations(Y) @ potential_kernel.T - v_ground
        slopes = -1j * (reference @ Y + dv[:, :, None] * Y)
        return C + h * np.tensordot(b, slopes, axes=1)
    return step


def make_rk4(h):
    def step(C):
        k1 = velocity(C)
        k2 = velocity(C + h * k1 / 2)
        k3 = velocity(C + h * k2 / 2)
        k4 = velocity(C + h * k3)
        return C + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return step


def make_frozen_cn(h):
    def step(C):
        H = h_core + np.diag(kernel @ populations(C))
        return np.linalg.solve(np.eye(points) + 0.5j * h * H,
                               C - 0.5j * h * (H @ C))
    return step


def trajectory(step, C, count):
    states = np.empty((count + 1, points, 2), complex)
    states[0] = C
    for n in range(count):
        states[n + 1] = step(states[n])
    return states


def overlap(C):
    return np.swapaxes(C.conj(), -1, -2) @ C


def overlap_error(states):
    return np.max(np.abs(overlap(states) - overlap(states[0])))


# Coefficient identity, with explicit RK4 as a contrasting case
def coefficient_defect(A, b):
    return np.max(np.abs(b[:, None] * A + (b[:, None] * A).T - np.outer(b, b)))


gauss_defect = max(coefficient_defect(*gauss_coefficients(s)[1:])
                   for s in range(1, 6))
A_rk4 = np.zeros((4, 4))
A_rk4[1, 0], A_rk4[2, 1], A_rk4[3, 2] = 0.5, 0.5, 1.0
rk4_defect = coefficient_defect(A_rk4, np.array([1, 2, 2, 1]) / 6)
assert gauss_defect < 1e-12 and rk4_defect > 1e-3


# Driven propagation and the effect of unfinished stage iterations
def driven_gauss(C, time, h, sweeps):
    nodes, A, b = gauss_coefficients(2)

    def stage_velocity(Y):
        return np.stack([velocity(Y[i], 0.1 * np.cos(0.5 * (time + h * nodes[i])))
                         for i in range(2)])
    slopes = stage_velocity(np.stack([C, C]))
    for _ in range(sweeps):
        slopes = stage_velocity(C + h * np.tensordot(A, slopes, axes=1))
    Y = C + h * np.tensordot(A, slopes, axes=1)
    residual = slopes - stage_velocity(Y)
    predicted = np.zeros((2, 2), complex)
    for i in range(2):
        term = Y[i].conj().T @ residual[i]
        predicted += h * b[i] * (term + term.conj().T)
    return C + h * np.tensordot(b, slopes, axes=1), predicted


C_driven = C_start.copy()
for n in range(100):
    C_driven, _ = driven_gauss(C_driven, 0.1 * n, 0.1, 60)
driven_error = np.max(np.abs(overlap(C_driven) - overlap(C_start)))
assert driven_error < 1e-11
C_unfinished, predicted_change = driven_gauss(C_start, 0.0, 0.1, 2)
actual_change = overlap(C_unfinished) - overlap(C_start)
residual_formula_error = np.max(np.abs(actual_change - predicted_change))
assert np.max(np.abs(actual_change)) > 1e-9
assert residual_formula_error < 1e-13


# Symplecticity from a finite-difference Jacobian of the complete step
def symplectic_defect(step):
    size, shift = C_start.size, 1e-5
    columns = []
    for direction in (1.0, 1j):
        for index in range(size):
            change = np.zeros(size, complex)
            change[index] = shift * direction
            change = change.reshape(C_start.shape)
            difference = (step(C_start + change) - step(C_start - change))
            difference = difference.ravel() / (2 * shift)
            columns.append(np.r_[difference.real, difference.imag])
    J = np.array(columns).T
    zero, one = np.zeros((size, size)), np.eye(size)
    form = np.block([[zero, one], [-one, zero]])
    return np.max(np.abs(J.T @ form @ J - form))


h_long = 0.2
nonvariational_kernel = (1 + 0.1 * x)[:, None] * kernel
nonvariational_step = make_gauss(2, h_long, nonvariational_kernel)
symplectic = {
    "Gauss s=1": symplectic_defect(make_gauss(1, h_long)),
    "Gauss s=2": symplectic_defect(make_gauss(2, h_long)),
    "RK4": symplectic_defect(make_rk4(h_long)),
    "Frozen-H CN": symplectic_defect(make_frozen_cn(h_long)),
    "Gauss s=2, nonvariational": symplectic_defect(nonvariational_step),
}
assert symplectic["Gauss s=1"] < 1e-7 and symplectic["Gauss s=2"] < 1e-7
assert min(list(symplectic.values())[2:]) > 1e-5
nonvariational_overlap = overlap_error(
    trajectory(nonvariational_step, C_start, 100))
assert nonvariational_overlap < 1e-11

# Orders against an independent adaptive integrator
T_short = 10.0
reference_run = solve_ivp(
    lambda t, y: velocity(y.reshape(points, 2)).ravel(), (0, T_short),
    C_start.ravel(), method="DOP853", rtol=1e-13, atol=1e-14)
assert reference_run.success
C_reference = reference_run.y[:, -1].reshape(points, 2)


def modified_energy(C, h):
    """Energy plus its leading correction for the one-stage method."""
    F, N = velocity(C), populations(C)
    N_first = 4 * np.sum((C.conj() * F).real, axis=-1)
    N_second = populations(F)
    curvature = 4 * np.sum((F.conj() * (h_core @ F)).real, axis=(-2, -1))
    curvature += np.sum(N_first * (N_first @ kernel), axis=-1)
    curvature += 2 * np.sum(N_second * (N @ kernel), axis=-1)
    return energy(C) - h**2 * curvature / 24


def spread(values):
    return np.max(np.abs(values - values[0]))


order_rows, modified_spreads, midpoint_spreads = [], [], []
for s, coarse in ((1, 0.1), (2, 0.1), (3, 0.2)):
    orbital_errors, energy_errors = [], []
    for h in (coarse, coarse / 2):
        run = trajectory(make_gauss(s, h), C_start, round(T_short / h))
        orbital_errors.append(np.linalg.norm(run[-1] - C_reference))
        energy_errors.append(spread(energy(run)))
        if s == 1:
            modified_spreads.append(spread(modified_energy(run, h)))
            midpoint_spreads.append(energy_errors[-1])
    orbital_order = np.log2(orbital_errors[0] / orbital_errors[1])
    energy_order = np.log2(energy_errors[0] / energy_errors[1])
    order_rows.append((s, coarse, orbital_errors, orbital_order,
                       energy_errors, energy_order))
    # Finite steps shift slopes; neighbouring even orders differ by two.
    assert abs(orbital_order - 2 * s) < 0.7
    assert abs(energy_order - 2 * s) < 0.7
modified_order = np.log2(modified_spreads[0] / modified_spreads[1])
assert abs(modified_order - 4) < 0.7
assert modified_spreads[1] < midpoint_spreads[1] / 3

# Long runs after the strong kick
long_steps = 5000
tenth = long_steps // 10 + 1
T_long = h_long * long_steps
long_rows = {}
for name, step in (("Gauss s=1", make_gauss(1, h_long)),
                   ("Gauss s=2", make_gauss(2, h_long)),
                   ("RK4", make_rk4(h_long)),
                   ("Frozen-H CN", make_frozen_cn(h_long))):
    run = trajectory(step, C_start, long_steps)
    values = energy(run)
    long_rows[name] = (spread(values[:tenth]), spread(values),
                       values[-1] - values[0], overlap_error(run))
    if name == "Frozen-H CN":
        dN = np.diff(populations(run), axis=0)
        predicted_drift = 0.5 * np.sum(dN * (dN @ kernel))
for name in ("Gauss s=1", "Gauss s=2"):
    assert long_rows[name][3] < 1e-10
assert long_rows["RK4"][1] > 10 * long_rows["Gauss s=2"][1]
assert long_rows["RK4"][3] > 1e-6
assert long_rows["Frozen-H CN"][3] < 1e-10
assert long_rows["Frozen-H CN"][1] > 5 * long_rows["Gauss s=1"][1]
frozen_drift = long_rows["Frozen-H CN"][2]
assert abs(frozen_drift - predicted_drift) < 1e-9

# Is the strong-kick error mostly a function of the present state?
# An accumulated drift would survive in the corrected energy, so a drift that
# makes up most of the error is excluded, but not one within the remainder.
h_account = 0.1
run = trajectory(make_gauss(1, h_account), C_start, long_steps)
account_plain = spread(energy(run))
account_modified = spread(modified_energy(run, h_account))
assert account_modified < 0.5 * account_plain

# Long runs after a weak kick, whose motion is nearly regular
weak_rows = {}
for s in (1, 2):
    run = trajectory(make_gauss(s, h_long), C_weak, long_steps)
    values = energy(run)
    weak_rows[s] = (spread(values[:tenth]), spread(values))
    # Steady linear drift would increase the spread about tenfold.
    assert weak_rows[s][1] < 4 * weak_rows[s][0]
    assert overlap_error(run) < 1e-10

# Results
time_fs = T_long * physical_constants["atomic unit of time"][0] * 1e15
print(f"Grid: {points} points, spacing {spacing:.2f} bohr")
print(f"Well charge {charge:.1f} e, softening {softening:.1f} bohr")
print(f"Exchange strength {exchange_strength:.2f} hartree bohr")
print(f"Strong kick {kick:.2f}, weak kick {weak_kick:.2f} 1/bohr")
print(f"Number of electrons {N_ground.sum():.6f}")
print(f"Occupied levels {levels[0]:.6f}, {levels[1]:.6f} hartree")
print(f"Ground-state energy {energy(C_ground):.8f} hartree")
print(f"Energy after strong kick {energy(C_start):.8f} hartree")
print(f"Coefficient defect, Gauss s=1..5: {gauss_defect:.2e} (no unit)")
print(f"Coefficient defect, RK4: {rk4_defect:.6f} (no unit)")
print("Driven test: field 0.1 cos(0.5 t) a.u., h=0.1 a.u., 100 steps")
print(f"Driven overlap error {driven_error:.2e} (no unit)")
print("Unfinished iteration: 2 sweeps, one step h=0.1 a.u.")
print(f"  overlap change {np.max(np.abs(actual_change)):.6e} (no unit)")
print(f"  residual formula {np.max(np.abs(predicted_change)):.6e} (no unit)")
print(f"  largest difference {residual_formula_error:.2e} (no unit)")
print(f"Symplectic defects for one step h={h_long:.1f} a.u. (no unit):")
for name, value in symplectic.items():
    print(f"  {name}: {value:.3e}")
print(f"Nonvariational overlap error, 100 steps: {nonvariational_overlap:.2e}")
print(f"Order tests over {T_short:.1f} a.u. of time:")
for s, h, orbital, p_orbital, errors, p_energy in order_rows:
    print(f"  s={s}, h={h:.2f} and {h/2:.3f} a.u. of time")
    print(f"    orbital errors {orbital[0]:.3e}, {orbital[1]:.3e};"
          f" order {p_orbital:.3f}")
    print(f"    energy errors {errors[0]:.3e}, {errors[1]:.3e} hartree;"
          f" order {p_energy:.3f}")
print("One-stage modified-energy variation, h=0.10 and 0.050 a.u.:")
print(f"  {modified_spreads[0]:.3e}, {modified_spreads[1]:.3e} hartree;"
      f" order {modified_order:.3f}")
print(f"Long runs: h={h_long:.1f} a.u., {long_steps} steps,"
      f" {T_long:.1f} a.u. = {time_fs:.3f} fs")
print("Strong kick, max energy error (hartree), first tenth / whole; ratio:")
for name, row in long_rows.items():
    print(f"  {name}: {row[0]:.4e} / {row[1]:.4e}; {row[1]/row[0]:.3f}")
print("Strong kick, final energy change (hartree); overlap error (no unit):")
for name, row in long_rows.items():
    print(f"  {name}: {row[2]:+.4e}; {row[3]:.3e}")
print(f"Frozen-H CN drift from population changes {predicted_drift:.8f} hartree")
print(f"Frozen-H CN drift from energies {frozen_drift:.8f} hartree")
print(f"Strong kick, s=1, h={h_account:.1f} a.u.,"
      f" {h_account*long_steps:.1f} a.u. of time:")
print(f"  variation of energy {account_plain:.4e},"
      f" of modified energy {account_modified:.4e} hartree")
print("Weak kick, max energy error (hartree), first tenth / whole; ratio:")
for s, row in weak_rows.items():
    print(f"  Gauss s={s}: {row[0]:.4e} / {row[1]:.4e}; {row[1]/row[0]:.3f}")
print("all assertions hold")
```

Printed output:

```
Grid: 31 points, spacing 0.50 bohr
Well charge 4.0 e, softening 1.0 bohr
Exchange strength 0.20 hartree bohr
Strong kick 0.50, weak kick 0.02 1/bohr
Number of electrons 4.000000
Occupied levels -0.723623, 0.136402 hartree
Ground-state energy -5.51908525 hartree
Energy after strong kick -5.05308911 hartree
Coefficient defect, Gauss s=1..5: 2.01e-15 (no unit)
Coefficient defect, RK4: 0.111111 (no unit)
Driven test: field 0.1 cos(0.5 t) a.u., h=0.1 a.u., 100 steps
Driven overlap error 4.44e-16 (no unit)
Unfinished iteration: 2 sweeps, one step h=0.1 a.u.
  overlap change 7.958437e-06 (no unit)
  residual formula 7.958437e-06 (no unit)
  largest difference 3.48e-16 (no unit)
Symplectic defects for one step h=0.2 a.u. (no unit):
  Gauss s=1: 1.324e-11
  Gauss s=2: 1.312e-11
  RK4: 4.423e-02
  Frozen-H CN: 7.479e-03
  Gauss s=2, nonvariational: 1.134e-02
Nonvariational overlap error, 100 steps: 4.22e-15
Order tests over 10.0 a.u. of time:
  s=1, h=0.10 and 0.050 a.u. of time
    orbital errors 3.059e-02, 7.664e-03; order 1.997
    energy errors 5.870e-04, 1.458e-04 hartree; order 2.009
  s=2, h=0.10 and 0.050 a.u. of time
    orbital errors 2.506e-05, 1.590e-06; order 3.979
    energy errors 5.402e-08, 3.363e-09 hartree; order 4.006
  s=3, h=0.20 and 0.100 a.u. of time
    orbital errors 4.148e-06, 6.873e-08; order 5.915
    energy errors 2.148e-09, 3.418e-11 hartree; order 5.974
One-stage modified-energy variation, h=0.10 and 0.050 a.u.:
  3.655e-06, 2.292e-07 hartree; order 3.995
Long runs: h=0.2 a.u., 5000 steps, 1000.0 a.u. = 24.189 fs
Strong kick, max energy error (hartree), first tenth / whole; ratio:
  Gauss s=1: 3.6038e-03 / 5.5354e-03; 1.536
  Gauss s=2: 1.1556e-05 / 5.0332e-05; 4.355
  RK4: 1.1717e-02 / 1.0082e-01; 8.604
  Frozen-H CN: 3.2711e-01 / 6.6795e+00; 20.420
Strong kick, final energy change (hartree); overlap error (no unit):
  Gauss s=1: +3.6909e-03; 4.154e-13
  Gauss s=2: +4.9911e-05; 4.419e-14
  RK4: -1.0082e-01; 5.157e-03
  Frozen-H CN: +6.6790e+00; 6.883e-15
Frozen-H CN drift from population changes 6.67896715 hartree
Frozen-H CN drift from energies 6.67896715 hartree
Strong kick, s=1, h=0.1 a.u., 500.0 a.u. of time:
  variation of energy 1.0316e-03, of modified energy 2.2176e-05 hartree
Weak kick, max energy error (hartree), first tenth / whole; ratio:
  Gauss s=1: 5.7999e-05 / 7.9660e-05; 1.373
  Gauss s=2: 1.3678e-08 / 1.8020e-08; 1.317
all assertions hold
```
